**End-site and bulk densities of states: chain formulas and a superlattice example**

For a uniform semi-infinite chain with hopping energy $t$ and energy $w$ measured from the site level, the end density is $\sqrt{4t^2-w^2}/(2\pi t^2)$, while the bulk density is $1/(\pi\sqrt{4t^2-w^2})$. The program asserts that both agree with Green functions obtained from linear equations, with moments of the Hamiltonian matrix, and with edge exponents and state counts from diagonalization. It also asserts the densities of deeper sites, the effect of a shifted end level $U$, and the bound state in a case with $|U|>t$. For a GaAs/AlGaAs superlattice solved on a grid, it asserts that the miniband width, with hopping to first, third and fifth neighbours, agrees with the Kronig–Penney condition to 0.5%, and that the lowest state avoids the end well. The output gives $t=9.19$ meV and central densities of 34.6 (end) and 17.3 (bulk) per eV per spin. It also sizes neglected effects: at a level half-width of 1 meV, a 0.3 nm thinner end well changes the end density by up to 0.57 of its centre height, and the assumed depletion field by up to 2.1. The semi-ellipse therefore requires nearly flat bands and a well-controlled end layer.

## Numerical verification

```python
# Result under test: for a semi-infinite chain with equal levels and equal
# nearest-neighbour elements -t, the end-site density of states is
#     rho_end(w) = sqrt(4 t^2 - w^2) / (2 pi t^2),
# while a site of the infinite chain has
#     rho_bulk(w) = 1 / (pi sqrt(4 t^2 - w^2)),   |w| < 2t.
# w: energy measured from the site level; t: hopping energy;
# shift: extra energy of the end site; gamma: half width of level broadening.
# The example is a GaAs/AlGaAs superlattice in which each well is one site.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq


def rho_end(w, t):
    return np.sqrt(4*t**2 - w**2) / (2*np.pi*t**2)


def rho_bulk(w, t):
    return 1 / (np.pi*np.sqrt(4*t**2 - w**2))


def rho_site(w, t, n):
    k = np.arccos(-w/(2*t))
    return np.sin(n*k)**2 / (np.pi*t*np.sin(k))


def rho_shifted(w, t, shift):
    return rho_end(w, t) / (1 - shift*w/t**2 + shift**2/t**2)


def green_end(w, t):
    return (w - np.sqrt(w - 2*t + 0j)*np.sqrt(w + 2*t + 0j)) / (2*t**2)


def green_bulk(w, t):
    return 1 / (np.sqrt(w - 2*t + 0j)*np.sqrt(w + 2*t + 0j))


def green_matrix(z, levels, hops, second_hop, site):
    """Diagonal element of (z - H)^-1 by solving the linear equations."""
    size = len(levels)
    band = np.zeros((5, size), complex)
    band[0, 2:] = -second_hop
    band[1, 1:] = -hops
    band[2] = z - levels
    band[3, :-1] = -hops
    band[4, :-2] = -second_hop
    unit = np.zeros(size, complex)
    unit[site] = 1
    return solve_banded((2, 2), band, unit)[site]


# ---------- Tests of the chain formulas, hopping t = 1.3 ----------
t = 1.3
size = 801
levels = np.zeros(size)
hops = -t*np.ones(size - 1)
angles = (np.arange(2000) + 0.5)*np.pi/2000
w_nodes = -2*t*np.cos(angles)
w_weights = 2*t*np.sin(angles)*np.pi/2000


def integral(values):
    return np.sum(values*w_weights)


for z in (0.7 + 0.2j, -2.4 + 0.2j, 2.6 + 0.2j):
    end = green_matrix(z, levels, hops, 0, 0)
    middle = green_matrix(z, levels, hops, 0, size//2)
    assert abs(end - green_end(z, t)) < 1e-8
    assert abs(middle - green_bulk(z, t)) < 1e-8
    assert abs(end - integral(rho_end(w_nodes, t)/(z - w_nodes))) < 1e-7
    assert abs(middle - integral(rho_bulk(w_nodes, t)/(z - w_nodes))) < 1e-7
    for n in (2, 3, 6):
        direct = green_matrix(z, levels, hops, 0, n - 1)
        reflected = green_bulk(z, t)*(1 - (t*green_end(z, t))**(2*n))
        spectral = integral(rho_site(w_nodes, t, n)/(z - w_nodes))
        assert abs(direct - reflected) < 1e-8
        assert abs(direct - spectral) < 1e-7
    for shift in (0.8*t, t, -0.5*t):
        changed = levels.copy()
        changed[0] = shift
        direct = green_matrix(z, changed, hops, 0, 0)
        spectral = integral(rho_shifted(w_nodes, t, shift)/(z - w_nodes))
        assert abs(direct - spectral) < 1e-7

# Moments of the densities against powers of the Hamiltonian matrix.
small = -t*(np.eye(41, k=1) + np.eye(41, k=-1))
for power in (0, 2, 4, 6):
    matrix = np.linalg.matrix_power(small, power)
    assert np.isclose(integral(w_nodes**power*rho_end(w_nodes, t)),
                      matrix[0, 0], rtol=1e-7)
    assert np.isclose(integral(w_nodes**power*rho_bulk(w_nodes, t)),
                      matrix[20, 20], rtol=1e-7)
second_moments = [(small @ small)[i, i]/t**2 for i in (0, 20)]

# A bound state leaves the band only when the end shift exceeds t.
changed = levels.copy()
changed[0] = 1.5*t
energy, vector = eigh_tridiagonal(changed, hops)
assert abs(energy[-1] - (1.5*t + t/1.5)) < 1e-8
assert abs(vector[0, -1]**2 - (1 - 1/1.5**2)) < 1e-8
changed[0] = 0.8*t
assert eigh_tridiagonal(changed, hops, eigvals_only=True)[-1] < 2*t

# Edge laws from diagonalization: integrated weight as a power of distance.
energy, vector = eigh_tridiagonal(np.zeros(1000), -t*np.ones(999))
exponents = []
for site in (0, 499):
    weight = np.cumsum(vector[site]**2)
    distance = [(energy[j - 1] + energy[j])/2 + 2*t for j in (40, 80)]
    exponents.append(np.log(weight[79]/weight[39])
                     / np.log(distance[1]/distance[0]))
# Tolerance: 40 discrete levels resolve the exponent to about one percent.
assert abs(exponents[0] - 1.5) < 0.02
assert abs(exponents[1] - 0.5) < 0.02

# Share of states in the lowest tenth of the band.
share_end = quad(rho_end, -2*t, -1.6*t, args=(t,))[0]
share_bulk = quad(rho_bulk, -2*t, -1.6*t, args=(t,))[0]
below = energy < -1.6*t
# Tolerance: one level of the 1000-site chain carries weight up to 0.002.
assert abs(np.sum(vector[0, below]**2) - share_end) < 3e-3
assert abs(np.sum(vector[499, below]**2) - share_bulk) < 3e-3

# ---------- Superlattice: energies in eV, lengths in nm ----------
KINETIC = const.hbar**2/(2*const.m_e)/const.e*1e18  # eV nm^2
STEP = 0.05
well, barrier, height = 6.0, 2.0, 0.25
mass_well, mass_barrier = 0.067, 0.092
period = well + barrier
count = 17
mid = count//2


def superlattice(height, m_well, m_barrier, first_well=well):
    """Lowest miniband of 17 wells in a basis of localized functions."""
    outer = int(round(15/STEP))
    gap_cells = int(round(barrier/STEP))
    pieces = [np.zeros(outer, bool)]
    starts = []
    position = outer
    for i in range(count):
        cells = int(round((first_well if i == 0 else well)/STEP))
        starts.append((position, position + cells))
        pieces.append(np.ones(cells, bool))
        tail = gap_cells if i < count - 1 else outer
        pieces.append(np.zeros(tail, bool))
        position += cells + tail
    inside = np.concatenate(pieces)
    mass = np.where(inside, m_well, m_barrier)
    link = KINETIC/STEP**2/((mass[:-1] + mass[1:])/2)
    edge = KINETIC/STEP**2/m_barrier
    diagonal = (np.where(inside, 0, height) + np.append(edge, link)
                + np.append(link, edge))
    levels, states = eigh_tridiagonal(diagonal, -link, select='i',
                                      select_range=(0, count))
    next_band = levels[-1]
    levels, states = levels[:-1], states[:, :-1]
    x = np.arange(len(inside))*STEP
    rotation = np.linalg.eigh(states.T @ (x[:, None]*states))[1]
    rotation = rotation*np.sign((states @ rotation).sum(axis=0))
    hamiltonian = rotation.T @ (levels[:, None]*rotation)
    half = gap_cells//2
    end_cell = np.sum(states[:starts[0][1] + half]**2, axis=0)
    a, b = starts[mid]
    mid_cell = np.sum(states[a - half:b + half]**2, axis=0)
    return hamiltonian, levels, next_band, end_cell, mid_cell


ham, bands, next_band, end_cell, mid_cell = superlattice(
    height, mass_well, mass_barrier)
level = ham[mid, mid]
hop = -ham[mid, mid + 1]
second = ham[mid, mid + 2]
assert hop > 0 and next_band - bands[-1] > bands[1] - bands[0]


def kronig_penney(e):
    k = np.sqrt(mass_well*e/KINETIC)
    kappa = np.sqrt(mass_barrier*(height - e)/KINETIC)
    eta = (kappa/mass_barrier)/(k/mass_well)
    return (np.cos(k*well)*np.cosh(kappa*barrier)
            + 0.5*(eta - 1/eta)*np.sin(k*well)*np.sinh(kappa*barrier))


bottom = brentq(lambda e: kronig_penney(e) - 1, 1e-4, level)
top = brentq(lambda e: kronig_penney(e) + 1, level, level + 3*hop)
odd_sum = sum(ham[mid, mid + m] for m in (1, 3, 5))
# Tolerance: grid error and elements beyond the fifth neighbour.
assert abs(-4*odd_sum/(top - bottom) - 1) < 5e-3
# The continuum ground state avoids the end cell; the central state does not.
assert end_cell[0] < 0.1*mid_cell[0]
assert end_cell[mid] > 5*end_cell[0]

# ---------- Size of the neglected effects ----------
gamma = 1e-3
chain = 400
flat = np.full(chain, 0.0)
bonds = np.full(chain - 1, -hop)
scan = np.linspace(-2*hop, 2*hop, 161)
peak = rho_end(0, hop)


def end_curve(levels, hops, second_hop=0):
    return np.array([-green_matrix(w + 1j*gamma, levels, hops,
                                   second_hop, 0).imag/np.pi for w in scan])


ideal = end_curve(flat, bonds)
closed = -green_end(scan + 1j*gamma, hop).imag/np.pi
assert np.max(abs(ideal - closed))/peak < 1e-6


def change(*arguments):
    return np.max(abs(end_curve(*arguments) - ideal))/peak


def with_end(matrix):
    new_levels, new_bonds = flat.copy(), bonds.copy()
    new_levels[:6] = np.diag(matrix)[:6] - level
    new_bonds[:6] = np.diag(matrix, 1)[:6]
    return new_levels, new_bonds


narrow = superlattice(height, mass_well, mass_barrier, well - 0.3)[0]
change_end = change(*with_end(ham))
change_narrow = change(*with_end(narrow))
change_second = change(flat, bonds, second)

doping, surface_barrier, permittivity = 1e20, 0.7, 12.9  # m^-3, V, relative
field = np.sqrt(2*const.e*doping*surface_barrier
                / (permittivity*const.epsilon_0))
drop = field*period*1e-9
change_field = change(-drop*np.arange(chain), bonds)

gap_well, gap_barrier = 1.5, 1.9
nonparabolic = superlattice(
    height, mass_well*(1 + level/gap_well),
    mass_barrier*(1 + (level - height)/gap_barrier))[0]
thermal = const.k*300/const.e
in_plane = superlattice(height + thermal*(mass_well/mass_barrier - 1),
                        mass_well, mass_barrier)[0]
hop_nonparabolic = -nonparabolic[mid, mid + 1]
hop_in_plane = -in_plane[mid, mid + 1]
rydberg = const.value('Rydberg constant times hc in eV')
binding = rydberg*mass_well/permittivity**2
sheet = mass_well*const.m_e/(np.pi*const.hbar**2)*const.e*1e-4
damping = abs(hop*green_end(1j*gamma, hop))
depth = 1/(2*np.log(1/damping))
edge_end = -green_end(-2*hop + 1j*gamma, hop).imag/np.pi
edge_bulk = -green_bulk(-2*hop + 1j*gamma, hop).imag/np.pi

print(f"second moment / t^2, end and bulk: {second_moments[0]:.3f}, {second_moments[1]:.3f}")
print(f"edge exponents of summed weight, end and bulk: {exponents[0]:.3f}, {exponents[1]:.3f}")
print(f"well, barrier, period: {well:.1f}, {barrier:.1f}, {period:.1f} nm")
print(f"band step: {height:.3f} eV")
print(f"masses, well and barrier: {mass_well:.3f}, {mass_barrier:.3f} m_e")
print(f"site level above GaAs band edge: {level*1e3:.2f} meV")
print(f"hopping t: {hop*1e3:.3f} meV")
print(f"chain band width 4t: {4*hop*1e3:.2f} meV")
print(f"Kronig-Penney band bottom, top: {bottom*1e3:.2f}, {top*1e3:.2f} meV")
print(f"Kronig-Penney band width: {(top-bottom)*1e3:.2f} meV")
print(f"gap to next miniband (17 wells): {(next_band-bands[-1])*1e3:.1f} meV")
print(f"end density at band centre: {peak:.2f} per eV per spin")
print(f"second-site density at centre: {rho_site(0, hop, 2):.2f} per eV per spin")
print(f"bulk density at band centre: {rho_bulk(0, hop):.2f} per eV per spin")
print(f"share in lowest tenth of band, end: {share_end:.4f}")
print(f"share in lowest tenth of band, bulk: {share_bulk:.4f}")
print(f"in-plane density, both spins: {sheet:.3e} per eV cm^2")
print(f"in-plane sum at that energy, end: {sheet*share_end:.3e} per eV cm^2")
print(f"in-plane sum at that energy, bulk: {sheet*share_bulk:.3e} per eV cm^2")
print(f"lowest state, end and middle cell probability: {end_cell[0]:.5f}, {mid_cell[0]:.5f}")
print(f"ninth state, end and middle cell probability: {end_cell[mid]:.5f}, {mid_cell[mid]:.5f}")
print(f"assumed broadening half width: {gamma*1e3:.2f} meV")
print(f"broadened end density, edge / unbroadened centre: {edge_end/peak:.3f}")
print(f"broadened bulk density at edge: {edge_bulk:.2f} per eV per spin")
print(f"1/e depth of reflected term at centre: {depth:.2f} periods")
print(f"end-well level shift: {(ham[0,0]-level)*1e3:.3f} meV")
print(f"end-well shift / t: {(ham[0,0]-level)/hop:.4f}")
print(f"end bond / inner bond: {-ham[0,1]/hop:.4f}")
print(f"second-neighbour element: {second*1e3:.3f} meV")
print("largest change of end density / centre height, same broadening:")
print(f"  altered end well and bonds: {change_end:.3f}")
print(f"  second neighbours: {change_second:.3f}")
print(f"  end well also 0.3 nm narrower: {change_narrow:.3f}")
print(f"  depletion field: {change_field:.3f}")
print(f"total shift of narrower end well / t: {(narrow[0,0]-level)/hop:.4f}")
print(f"doping, surface barrier: {doping*1e-6:.1e} cm^-3, {surface_barrier:.2f} eV")
print(f"relative permittivity: {permittivity:.1f}")
print(f"depletion field: {field*1e-8:.5f} MV/cm")
print(f"energy drop per period: {drop*1e3:.3f} meV")
print(f"field with drop equal to half width: {gamma/(period*1e-9)*1e-8:.5f} MV/cm")
print(f"energy gaps used for mass correction: {gap_well:.2f}, {gap_barrier:.2f} eV")
print(f"t with nonparabolic masses: {hop_nonparabolic*1e3:.3f} meV")
print(f"t at in-plane energy kT (300 K): {hop_in_plane*1e3:.3f} meV")
print(f"kT at 77 K and 300 K: {const.k*77/const.e*1e3:.2f}, {thermal*1e3:.2f} meV")
print(f"electron-hole binding scale, heavy hole limit: {binding*1e3:.2f} meV")
print("checks complete")
```

Output:

```
second moment / t^2, end and bulk: 1.000, 2.000
edge exponents of summed weight, end and bulk: 1.498, 0.506
well, barrier, period: 6.0, 2.0, 8.0 nm
band step: 0.250 eV
masses, well and barrier: 0.067, 0.092 m_e
site level above GaAs band edge: 61.18 meV
hopping t: 9.190 meV
chain band width 4t: 36.76 meV
Kronig-Penney band bottom, top: 44.49, 81.98 meV
Kronig-Penney band width: 37.49 meV
gap to next miniband (17 wells): 110.5 meV
end density at band centre: 34.63 per eV per spin
second-site density at centre: 0.00 per eV per spin
bulk density at band centre: 17.32 per eV per spin
share in lowest tenth of band, end: 0.0520
share in lowest tenth of band, bulk: 0.2048
in-plane density, both spins: 2.799e+13 per eV cm^2
in-plane sum at that energy, end: 1.457e+12 per eV cm^2
in-plane sum at that energy, bulk: 5.733e+12 per eV cm^2
lowest state, end and middle cell probability: 0.00304, 0.11198
ninth state, end and middle cell probability: 0.10728, 0.10680
assumed broadening half width: 1.00 meV
broadened end density, edge / unbroadened centre: 0.182
broadened bulk density at edge: 37.62 per eV per spin
1/e depth of reflected term at centre: 9.19 periods
end-well level shift: -0.060 meV
end-well shift / t: -0.0065
end bond / inner bond: 0.9970
second-neighbour element: 0.983 meV
largest change of end density / centre height, same broadening:
  altered end well and bonds: 0.010
  second neighbours: 0.166
  end well also 0.3 nm narrower: 0.574
  depletion field: 2.087
total shift of narrower end well / t: 0.4148
doping, surface barrier: 1.0e+14 cm^-3, 0.70 eV
relative permittivity: 12.9
depletion field: 0.00443 MV/cm
energy drop per period: 3.545 meV
field with drop equal to half width: 0.00125 MV/cm
energy gaps used for mass correction: 1.50, 1.90 eV
t with nonparabolic masses: 9.651 meV
t at in-plane energy kT (300 K): 9.348 meV
kT at 77 K and 300 K: 6.64, 25.85 meV
electron-hole binding scale, heavy hole limit: 5.48 meV
checks complete
```
